# Small-signal relaxation of a bulk trap at its Fermi-level crossing

**Situation.** An n-type Schottky diode under reverse bias contains a uniform density $N_T$ of electron traps, much smaller than the free-electron density $N$ of the neutral bulk. A trap is neutral when empty and exchanges electrons with the conduction band only. Its occupancy $f$ obeys

$$\frac{df}{dt}=c\,n\,(1-f)-e f ,\qquad (1)$$

where $n$ is the local free-electron density, $c$ the capture coefficient and $e$ the emission rate. In this text $e$ never denotes a charge; the elementary charge is $q>0$. The free electrons are non-degenerate and stay in quasi-equilibrium with the neutral bulk, so that their quasi-Fermi level $E_F$ is flat through the region of interest.

The effective trap level $E_T$ is defined by $f=1/2$ when $E_F=E_T$. It lies $D$ below the conduction-band edge. The metal is at $x=0$.

**(a) Express $e$ through $c$ and $D$. Linearise (1) about a steady state $(n_0,f_0)$ and find the relaxation rate, first in general and then at the crossing $E_F=E_T$.**

*Answer.* In equilibrium capture balances emission, so $e=cn(1-f)/f$. The definition of $E_T$ gives $(1-f)/f=\exp[(E_T-E_F)/kT]$. With $N_c$ the effective density of states, $n=N_c\exp[-(E_C-E_F)/kT]$. In the product $E_F$ cancels:

$$e=c\,n_1,\qquad n_1=N_c\,e^{-D/kT}. \qquad (2)$$

Now put $f=f_0+\delta f$ and $n=n_0+\delta n$ in (1):

$$\frac{d\,\delta f}{dt}=\big[cn_0(1-f_0)-ef_0\big]+c(1-f_0)\,\delta n-(cn_0+e)\,\delta f-c\,\delta n\,\delta f .$$

The bracket vanishes because the initial state is steady. The last term is of second order and is dropped. What remains is a source proportional to $\delta n$ and a decay at the rate $cn_0+e$. The steady state gives $cn_0=ef_0/(1-f_0)$, hence

$$\Gamma=e+cn_0=e\,\frac{(1-f_0)+f_0}{1-f_0}=\frac{e}{1-f_0}. \qquad (3)$$

At the crossing $f_0=1/2$, and therefore

$$\Gamma=2e .$$

An excess of filled traps decays there in two ways. More filled traps emit, which contributes $e$. Fewer empty traps capture, which contributes $cn_0$, and this equals $e$ because $n_0=n_1$.

Closer to the metal $n_0\to0$ and $\Gamma\to e$. This is also the rate after a bias step that removes the free electrons from the trap's surroundings and keeps them away. Towards the neutral bulk $f_0\to1$, and $\Gamma$ becomes much larger than $e$.

**(b) A centre has one empty state and $g$ equivalent filled states. What is the relaxation rate when its bare level, not its effective level, meets $E_F$?**

*Answer.* Let $p_0=1-f$ be the probability of the empty state and $p_i$ that of filled state $i$. Each filled state is reached at rate $a$ and left at rate $e$:

$$\frac{dp_i}{dt}=a\,p_0-e\,p_i .$$

Summing over $i$, with $f=\sum_i p_i$, gives

$$\frac{df}{dt}=g a(1-f)-ef ,$$

so the charge relaxes at $e+ga$. Detailed balance for one filled state gives $a/e=\exp[(E_F-E_{\rm bare})/kT]$. At the bare crossing $a=e$, and the rate is $(1+g)e$ with filling $g/(1+g)$. For $g=2$ this is $3e$ at a filling of $2/3$.

Half filling requires $ga=e$, hence $E_F=E_{\rm bare}-kT\ln g$. This is the effective level, and the rate there is $2e$ for every $g$. The result of part (a) thus belongs to the effective level.

**(c) A small alternating potential changes the local density to $n_0e^{v}$, with $v\propto e^{i\omega t}$ and $|v|\ll1$. Find $\delta f$ and describe the response at the crossing.**

*Answer.* To first order $\delta n=n_0v$. The source term is $c(1-f_0)n_0v=ef_0v$ by the steady-state condition. Replacing $d/dt$ by $i\omega$,

$$\Big(i\omega+\frac{e}{1-f_0}\Big)\delta f=ef_0v
\quad\Longrightarrow\quad
\delta f=\frac{f_0(1-f_0)\,v}{1+i\omega(1-f_0)/e}. \qquad (4)$$

At the crossing,

$$\delta f=\frac{v/4}{1+i\omega/2e}.$$

This is a Debye response with its loss maximum at $\omega=2e$, where $\delta f$ lags by $45^\circ$. Time integration of the full equation (1) at this frequency, with an amplitude of 0.01 in $v$, gives a lag of $45.00^\circ$.

**(d) Traps on both sides of the crossing also respond. Sum (4) over position, taking the field and $v$ as constant across the crossing. Where does the summed loss peak?**

*Answer.* Let $u=(E_F-E_T)/kT$, which increases towards the bulk. Then $f_0=1/(1+e^{-u})$ and $df_0/du=f_0(1-f_0)$. In a field of magnitude $F_T$, $dx=(kT/qF_T)\,du$. With $w=\omega/e$, the sum per unit $v$ is $kT/qF_T$ times

$$K(w)=\int\frac{f_0(1-f_0)\,du}{1+iw(1-f_0)}=\int_0^1\frac{df_0}{1+iw(1-f_0)}=\frac{\ln(1+iw)}{iw}.$$

Since $\ln(1+iw)=\tfrac12\ln(1+w^2)+i\arctan w$,

$$K=\frac{\arctan w}{w}-i\,\frac{\ln(1+w^2)}{2w}. \qquad (5)$$

Setting the derivative of the loss $\ln(1+w^2)/2w$ to zero gives

$$\frac{1}{1+w^2}-\frac{\ln(1+w^2)}{2w^2}=0
\quad\Longrightarrow\quad
\frac{2w^2}{1+w^2}=\ln(1+w^2).$$

The positive root is $w=1.980$, and the loss there is $0.402$. A single Debye process of the same static strength would reach $0.5$.

The measured peak is therefore near $2e$ but not at it. In this sum the relaxation times $(1-f_0)/e$ are spread uniformly between 0 and $1/e$, with mean $1/2e$. For $w\gg1$ the loss falls as $(\ln w)/w$, more slowly than the $1/w$ of a Debye process, because the nearly full traps are fast.

**(e) Find what the alternating trap charge contributes to the capacitance per area, to first order in $N_T/N$.**

*Answer.* Let $\varphi(x)$ be the upward band bending in volts. Without traps,

$$\varphi''=\frac{q}{\varepsilon}(N-n),\qquad n=Ne^{-q\varphi/kT}. \qquad (6)$$

A small bias change $\delta V$ adds $\delta\varphi=h(x)\,\delta V$, where linearising (6) gives $h''=\kappa h$ with $\kappa=q^2n/\varepsilon kT$, $h(0)=1$ and $h\to0$ in the bulk. Differentiating (6) shows that $\varphi'$ obeys the same equation and also vanishes in the bulk. Hence $h(x)=F(x)/F(0)$, with $F=|\varphi'|$.

Multiplying (6) by $\varphi'$ and integrating from the bulk gives, where $q\varphi\gg kT$,

$$F^2=\frac{2qN}{\varepsilon}\Big(\varphi-\frac{kT}{q}\Big).$$

Define lengths by $F(0)=qNW/\varepsilon$ and $F_T=qNL/\varepsilon$. Here $W$ is the depletion width and $L$ the distance from the crossing to the depletion edge, so $h=L/W$ at the crossing. The trap-free capacitance is $-\varepsilon h'(0)=\varepsilon\varphi''(0)/F(0)=\varepsilon/W$.

More bending means fewer electrons, so $v=-qh\,\delta V/kT$ at the crossing. The trap charge per area is

$$\sigma_T=-qN_T\,\frac{kT}{qF_T}\,vK=\frac{qN_T}{F_T}\,\frac LW\,K\,\delta V=\frac{N_T}{N}\,\frac{\varepsilon}{W}\,K\,\delta V .$$

To find its effect on the metal, let $\eta$ be the extra bending it causes at fixed bias. It obeys $\eta''=\kappa\eta+\rho_T/\varepsilon$, where $\rho_T$ is the trap charge density, and vanishes at both ends. Then

$$\int_0^\infty(h\eta''-\eta h'')\,dx=-\eta'(0)=\frac{1}{\varepsilon}\int_0^\infty h\rho_T\,dx\simeq\frac{L}{W}\frac{\sigma_T}{\varepsilon}.$$

The metal charge is $\varepsilon\varphi'(0)$, so it changes by $-(L/W)\sigma_T$. It is the negative plate under reverse bias, and the capacitance therefore rises by

$$\Delta C(\omega)=\frac{\varepsilon}{W}\,\frac{N_T}{N}\,\frac{L}{W}\,K(\omega/e). \qquad (7)$$

This contribution vanishes at high frequency, where the traps cannot follow. The steady trap charge also changes the depletion width, and with it the capacitance, by a relative amount of order $N_T/N$. That change does not depend on frequency and is not part of (7).

With $C=C'-iG/\omega$, the loss in (5) appears in $G/\omega$. The conductance itself rises steadily and has no peak. In the constant-field sum $G\propto\ln(1+w^2)$. In the full depletion layer it falls below this logarithm at large $w$ (by 6% at $w=100$ for the diode of part (f)) and levels off when $\omega$ reaches the fastest rate, $cN$.

**(f) Evaluate for n-type GaAs at 300 K: $N=10^{16}$ cm$^{-3}$, $N_T/N=0.01$, $D=0.58$ eV, capture cross-section $\sigma=10^{-13}$ cm$^2$, barrier 0.85 eV, reverse bias 2 V. Use $kT=25.852$ meV, $N_c=4.352\times10^{17}$ cm$^{-3}$ and mean thermal speed $\bar v=4.157\times10^7$ cm/s. The widths are $W=623.5$ nm and $L=255.2$ nm, and $\varepsilon/W=18.32$ nF/cm$^2$.**

*Answer.* Equation (2) gives $n_1=7.854\times10^7$ cm$^{-3}$. With $c=\sigma\bar v$,

$$e=10^{-13}\times4.157\times10^7\times7.854\times10^7\ \text{s}^{-1}=326.5\ \text{s}^{-1}.$$

At the crossing $2e=653$ s$^{-1}$: the relaxation time is 1.53 ms, against an emission time of 3.06 ms. The summed loss peaks at $1.980\times326.5/2\pi=103$ Hz. The capacitance step between high and low frequency is

$$18.32\times0.01\times\frac{255.2}{623.5}\ \text{nF/cm}^2=75\ \text{pF/cm}^2,$$

and at the loss peak $G=1.980\times326.5\times0.402\times75$ pF/cm$^2$ per second, or 19.5 nS/cm$^2$.

Reading the angular frequency of the peak as $e$ would overestimate $e$ by the factor 1.98. At this one temperature and with $\sigma$ known, the trap would appear too shallow by $kT\ln1.98=17.7$ meV.

**(g) How far do the approximations of (d) and (e) move the peak, and what would a real diode add?**

*Answer.* The strength of the response varies across the crossing. Per unit $u$ it is proportional to $h^2/F\propto F$. Since $\varphi=\varphi_T-(kT/q)u$, where $\varphi_T=0.4825$ V is the bending at the crossing, this weight varies as

$$\sqrt{1-2au},\qquad a=\frac{kT}{2(q\varphi_T-kT)}=\frac{25.85}{2(482.5-25.85)}=0.028 .$$

It favours $u<0$, the emptier and slower traps, and so lowers the peak. Including it in the sum gives $\omega=1.926\,e$. A self-consistent solution of Poisson's equation with its small-signal response, at $N_T/N=10^{-4}$, also gives $1.926\,e$. Within this electron-only model, doubling the trap depth at the same total bending reduces $a$ and brings the peak to $1.956\,e$, nearer the sharp limit. This only illustrates the trend: a real level that deep in GaAs would lie near the valence band, where hole emission dominates. Electrons emitted from the metal would also outnumber $n_1$ by a factor of order $10^5$ to $10^6$, so that $E_F$ would not be flat at the crossing.

For the diode of part (f) the Poisson solution gives $1.94\,e$, or 101 Hz. Raising $N_T/N$ from $10^{-4}$ to $10^{-2}$ at fixed $N$ thus moves the peak by 0.6%. Equation (7) is a first-order result and loses accuracy as $N_T$ approaches $N$. The constant-field picture becomes poor when $q\varphi_T$ is only a few $kT$.

The trap parameters are rough values in the regime of the EL3 level in GaAs; the charge state is a model assumption. The largest field, 0.09 MV/cm, is well below a rough breakdown field of 0.4 MV/cm. Real diodes leak: thermionic emission over the image-lowered barrier alone gives an estimated differential conductance of 1.4 nS/cm$^2$, 7% of the trap signal at the peak. The light GaAs electron also tunnels through the top of the barrier, and a WKB estimate that includes this raises the figure to about 5 nS/cm$^2$, roughly a quarter of the signal. It adds a term $\propto1/\omega$ to $G/\omega$ and has to be subtracted. The temperature must also be well known, since one kelvin more raises $e$, and with it the peak frequency, by 8.5%.

The field can also assist emission. At the crossing, thermally assisted tunnelling raises $e$ by about 4% in an estimate that keeps the exponent alone. The most favourable tunnelling energy in this estimate lies only about $0.1\,kT$ below the band edge, so the prefactor depends on the model. For a point-like centre coupled equally to all band energies, the thermal sum over the exact states in the field gives the same 4%. Adding a WKB-weighted integral over energies below the edge to the zero-field rate gives a factor of 1.9 instead. The actual increase depends on the centre. If the centre were positively charged when empty, Poole–Frenkel lowering along the field would give a factor of about 4.7. Such effects change the absolute rate. As long as the electrons remain in quasi-equilibrium, detailed balance still fixes $e/c=n_1$ for given level energies, so capture is enhanced equally and the local relaxation rate remains twice the actual emission rate.

Two further effects are small. With equal cross-sections, hole emission is about $3\times10^{-4}$ of electron emission. An alternating voltage of 10 mV at the terminals changes the local response at $\omega=2e$ by about 0.2% from its linear value.

## Calculated quantities

```
temperature: 300 K; kT: 25.85 meV
electron mass: 0.067 m0; relative permittivity: 12.9
bulk electron density N: 1.0e+16 cm^-3
trap fraction N_T/N: 0.01
effective trap depth: 0.58 eV
capture cross-section: 1.0e-13 cm2
barrier: 0.85 eV; reverse bias: 2.0 V
band density Nc: 4.352e+17 cm^-3
mean thermal speed: 4.157e+07 cm/s
density n1 at the crossing: 7.854e+07 cm^-3
bulk Fermi level below band: 0.0975 eV
total band bending: 2.752 eV
band bending at the crossing: 0.4825 eV
depletion width W: 623.5 nm
crossing to depletion edge: 255.2 nm
crossing depth, formula: 368.4 nm
crossing depth, Poisson: 368.3 nm
field at the crossing: 0.0358 MV/cm
distance for one kT of bending: 7.22 nm
emission rate e: 326.5 1/s
relaxation rate at crossing: 653.0 1/s
emission time 1/e: 3.063 ms
relaxation time at crossing: 1.531 ms
rate/e, half filling, g=1 and 2: 2.0000, 2.0000
rate/e, bare crossing, g=2: 3.0000
filling at bare crossing, g=2: 0.6667
rate/e in the empty region: 1.0000
local phase lag at omega=2e: 45.00 degrees
summed loss peak, omega/e, sharp limit: 1.9803
summed peak height (Debye 1/2): 0.4024
peak omega/e with varying weight: 1.9259
peak omega/e, Poisson, N_T/N=1e-4: 1.9260
peak omega/e, Poisson, this diode: 1.9385
same, dilute, twice the trap depth: 1.9558
peak frequency, sharp limit: 102.9 Hz
peak frequency, Poisson: 100.7 Hz
depletion capacitance: 18.319 nF/cm2
capacitance step, formula: 74.96 pF/cm2
capacitance step, Poisson: 74.68 pF/cm2
peak conductance, formula: 19.50 nS/cm2
peak conductance, Poisson: 19.22 nS/cm2
depth error if peak is read as e: 17.7 meV
ac amplitude: 10 mV; at crossing: 0.158 kT/q
response change from that amplitude: 0.16 %
hole/electron emission, equal sigma: 3.2e-04
leakage electrons / n1: 1.0e-04
leakage conductance: 1.41 nS/cm2
supply drop / ac potential at crossing: 4.1e-05
degeneracy correction in bulk: 0.81 %
tunnelling factor on e (exponent only): 1.036
Poole-Frenkel factor if charged: 4.69
largest field: 0.0875 MV/cm
rough breakdown field: 0.4 MV/cm
change of e for +1 K: 8.5 %
```
